**Uptake identity and hysteresis criterion in the Berg model**

In steady state the reactive-atom uptake per ion is $U=\theta_cR$, where $\theta_c$ is the collector's compound fraction and $R$ the number of metal atoms sputtered per ion. If the collector itself binds gas, hysteresis is absent at every positive pumping speed exactly when $Y_c\ge Y_m$, the metal-atom yields from compound and from metal. The program derives the identity, the rise of $\theta_c$ with pressure and the sign of $R'$ symbolically, and asserts the identity against time integration of the physical rate equations at eight random settings. It also asserts that the empty and the fully compound chamber reach the same state for $Y_c=Y_m$ and $Y_c=1.5\,Y_m$, at three pumping speeds and four flows. For $Y_m=2$ and $Y_c=0.4$ it asserts that these two starts end apart at 0.9 of the computed critical speed and together at 1.1 of it. The output shows a hysteresis window of 3.20 to 3.79 sccm at 20 L/s and a critical speed of 54 L/s for that case. Near equal yields the critical speed is asserted to approach a law cubic in $Y_m-Y_c$. Rough estimates of a changing ion current, weaker sputtering by oxygen ions and implantation together restore hysteresis at equal yields below about 8 L/s.

## Numerical verification

```python
"""
Berg model of reactive sputtering: steady uptake and absence of hysteresis.

Result under test: in steady state the uptake of reactive atoms equals the
collector compound fraction times the total sputtered metal flux. For c > 0,
hysteresis is absent at every positive pumping speed exactly when Yc >= Ym, and
for Yc < Ym it exists below a critical speed that vanishes as (Ym - Yc)**3.

Symbols: Ym, Yc  metal atoms sputtered per ion from metal and from compound
         x       reactive atoms offered to the target and able to stick, per ion
         c       (sticking * area of collector) / (sticking * area of target)
         theta   compound fraction of a surface (target or collector)
         U       uptake in reactive atoms per ion, pumped gas excluded
         s       pumping speed / gettering speed of a bare target
The gas is diatomic (X2) and the compound is MX. Physical rates are in SI units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

# ---------- rough, round parameters of a small magnetron ----------
T = 300.0
KT = const.k * T
MASS = 32.0 * const.atomic_mass
AREA_T, AREA_C = 20e-4, 1000e-4
STICK_T, STICK_C = 0.3, 0.3
CURRENT_DENSITY = 200.0                    # A/m2
ION_FLUX = CURRENT_DENSITY / const.e
SITES = 1e19                               # surface sites per m2
VOLUME = 20e-3
YM, YC_LOW = 2.0, 0.4
PUMP = 20e-3                               # m3/s
LITRE = 1e-3
MTORR = 1e-3 * const.torr
SCCM = const.atm * 1e-6 / (const.k * 273.15) / 60.0

V_MEAN = np.sqrt(8 * KT / (np.pi * MASS))
GETTER_T = STICK_T * AREA_T * V_MEAN / 4
GETTER_C = STICK_C * AREA_C * V_MEAN / 4
C = STICK_C * AREA_C / (STICK_T * AREA_T)
X_PER_PA = 2 * STICK_T / (np.sqrt(2 * np.pi * MASS * KT) * ION_FLUX)
FLOW_UNIT = ION_FLUX * AREA_T / 2          # molecules/s for one atom per ion


# ---------- physical rate equations ----------
def gas_uptake(p, th_t, th_c):
    """Molecules per second bound by target and collector."""
    flux = p / np.sqrt(2 * np.pi * MASS * KT)
    return flux * (STICK_T * AREA_T * (1 - th_t) + STICK_C * AREA_C * (1 - th_c))


def rates(t, y, flow, speed, ym, yc):
    p, th_t, th_c = y
    q_in = flow(t) if callable(flow) else flow
    flux = p / np.sqrt(2 * np.pi * MASS * KT)
    ratio = AREA_T / AREA_C
    dp = KT / VOLUME * (q_in - gas_uptake(p, th_t, th_c)) - speed * p / VOLUME
    dt = (2 * STICK_T * flux * (1 - th_t) - ION_FLUX * yc * th_t) / SITES
    gain = ION_FLUX * yc * th_t * ratio + 2 * STICK_C * flux
    loss = ION_FLUX * ym * (1 - th_t) * ratio
    dc = (gain * (1 - th_c) - loss * th_c) / SITES
    return [dp, dt, dc]


def run(start, flow, speed, ym, yc, t_end=3000.0, t_eval=None):
    sol = solve_ivp(rates, (0, t_end), start, method="LSODA", rtol=1e-9,
                    atol=[1e-12, 1e-11, 1e-11], t_eval=t_eval,
                    args=(flow, speed, ym, yc))
    assert sol.success
    return sol.y


def extreme_states(flow, speed, ym, yc):
    """End states from the empty metallic and the fully compound chamber."""
    low = run([0.0, 0.0, 0.0], flow, speed, ym, yc)
    high = run([flow * KT / speed, 1.0, 1.0], flow, speed, ym, yc)
    for path, sign in ((low, 1), (high, -1)):
        scale = np.array([path[0].max(), 1.0, 1.0])[:, None]
        assert np.all(sign * np.diff(path, axis=1) / scale > -1e-6)
    return low[:, -1], high[:, -1]


# ---------- reduced formulas ----------
def parts(x, ym, yc, c=C):
    n = x * (yc + c * (x + yc))
    th_c = n / (n + ym * yc)
    metal = yc * (ym + x) / (x + yc)
    return th_c, metal


def uptake(x, ym, yc, c=C):
    th_c, metal = parts(x, ym, yc, c)
    return th_c * metal


def slope(x, ym, yc, c=C):
    th_c, metal = parts(x, ym, yc, c)
    n = x * (yc + c * (x + yc))
    d_th = ym * yc * (yc + c * yc + 2 * c * x) / (n + ym * yc) ** 2
    return d_th * metal + th_c * yc * (yc - ym) / (x + yc) ** 2


def critical(ym, yc, c=C):
    """Largest fall of the uptake curve (scaled speed) and its position."""
    logs = np.linspace(-3, 6, 2001)
    i = int(np.argmin(slope(10 ** logs, ym, yc, c)))
    if slope(10 ** logs[i], ym, yc, c) >= 0:
        return 0.0, np.nan
    best = minimize_scalar(lambda g: slope(10 ** g, ym, yc, c), method="bounded",
                           bounds=(logs[max(i - 1, 0)], logs[min(i + 1, 2000)]),
                           options={"xatol": 1e-9})
    return -best.fun, 10 ** best.x


# ---------- symbolic tests, starting from the balances ----------
X, A, B, CC, Z, TT, TC = sp.symbols("x Ym Yc c z tt tc", positive=True)
tt = sp.solve(X * (1 - TT) - B * TT, TT)[0]
tc = sp.solve((B * tt + CC * X) * (1 - TC) - A * (1 - tt) * TC, TC)[0]
bound = X * (1 - tt) + CC * X * (1 - tc)
metal_sym = A * (1 - tt) + B * tt
assert sp.simplify(bound - tc * metal_sym) == 0
num, den = sp.fraction(sp.cancel(sp.diff(tc, X)))
coefs = (sp.Poly(sp.expand(num), X, A, B, CC).coeffs()
         + sp.Poly(sp.expand(den), X, A, B, CC).coeffs())
assert len({bool(k > 0) for k in coefs}) == 1      # collector fraction rises
assert sp.simplify(sp.diff(metal_sym, X) - B * (B - A) / (X + B) ** 2) == 0
tail = sp.cancel(sp.together(bound.subs(X, 1 / Z)))
assert sp.simplify(tail.subs(Z, 0) - B) == 0
assert sp.simplify(sp.diff(tail, Z).subs(Z, 0) - B * (A - B)) == 0

# ---------- uptake identity: time integration at fixed pressure ----------
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(8):
    ym, yc = rng.uniform(0.3, 3.0, 2)
    x = 10 ** rng.uniform(-1.5, 0.7)
    p = x / X_PER_PA
    sol = solve_ivp(lambda t, y: rates(t, [p, *y], 0.0, PUMP, ym, yc)[1:],
                    (0, 200), [0.0, 0.0], method="LSODA", rtol=1e-10, atol=1e-12)
    th_t, th_c = sol.y[:, -1]
    atoms = 2 * gas_uptake(p, th_t, th_c)
    metal_flux = ION_FLUX * AREA_T * (ym * (1 - th_t) + yc * th_t)
    worst = max(worst, abs(atoms / (th_c * metal_flux) - 1))
    assert abs(atoms / (ION_FLUX * AREA_T * uptake(x, ym, yc)) - 1) < 1e-5
    # before the surfaces settle, the identity must fail
    early_atoms = 2 * gas_uptake(p, 0.0, 0.0)
    assert early_atoms > 0.01 * ION_FLUX * AREA_T
assert worst < 1e-5

# ---------- slope formula against finite differences ----------
for x in (0.05, 0.4, 3.0):
    h = 1e-4 * x
    fd = (uptake(x + h, YM, YC_LOW) - uptake(x - h, YM, YC_LOW)) / (2 * h)
    assert abs(fd - slope(x, YM, YC_LOW)) < 1e-5 * (1 + abs(fd))

# ---------- no variable lowers the growth rate of another ----------
for _ in range(30):
    y0 = np.array([10 ** rng.uniform(-3, 0), *rng.uniform(0.05, 0.95, 2)])
    jac = np.zeros((3, 3))
    for k in range(3):
        step = np.zeros(3)
        step[k] = 1e-3 * y0[k]
        up = np.array(rates(0, y0 + step, FLOW_UNIT, PUMP, YM, YC_LOW))
        down = np.array(rates(0, y0 - step, FLOW_UNIT, PUMP, YM, YC_LOW))
        jac[:, k] = (up - down) / (2 * step[k])
    for i in range(3):
        for k in range(3):
            if i != k:
                assert jac[i, k] > -1e-7 * np.abs(jac[i]).max()

# ---------- Yc >= Ym: both extreme starts reach one state ----------
largest_split = 0.0
for yc in (YM, 1.5 * YM):
    for speed in (2e-3, 20e-3, 200e-3):
        for q in (0.5, 1.25, 1.9, 2.5):
            lo, hi = extreme_states(q * FLOW_UNIT, speed, YM, yc)
            largest_split = max(largest_split, abs(hi[0] / lo[0] - 1))
assert largest_split < 1e-4

# ---------- critical speed: slope criterion against time integration ----------
s_crit, x_crit = critical(YM, YC_LOW)
for factor in (0.9, 1.1):
    s = factor * s_crit
    q = uptake(x_crit, YM, YC_LOW) + s * x_crit
    lo, hi = extreme_states(q * FLOW_UNIT, s * GETTER_T, YM, YC_LOW)
    if factor < 1:
        assert hi[0] / lo[0] > 1.1
    else:
        assert abs(hi[0] / lo[0] - 1) < 1e-3

# ---------- cubic law near equal yields ----------
cubic_ratio = {}
for delta in (1e-3, 1e-4):
    cubic_ratio[delta] = (critical(YM, YM - delta)[0]
                          / (C ** 2 * delta ** 3 / (27 * YM ** 3)))
assert abs(cubic_ratio[1e-4] - 1) < 0.01
assert abs(cubic_ratio[1e-4] - 1) < 0.2 * abs(cubic_ratio[1e-3] - 1)

# ---------- flow window of the example ----------
s_pump = PUMP / GETTER_T
grid = np.logspace(-3, 2, 100001)


def folds(yc):
    q = uptake(grid, YM, yc) + s_pump * grid
    turn = np.where(np.diff(np.sign(np.diff(q))) != 0)[0] + 1
    return q[turn]


window = folds(YC_LOW)
assert len(window) == 2 and len(folds(YM)) == 0
q_mid = window.mean()
flow_mid = q_mid * FLOW_UNIT
low, high = extreme_states(flow_mid, PUMP, YM, YC_LOW)
same_lo, same_hi = extreme_states(flow_mid, PUMP, YM, YM)
assert high[0] / low[0] > 2 and abs(same_hi[0] / same_lo[0] - 1) < 1e-4


# ---------- slow flow ramps ----------
def ramp_ratio(yc, duration):
    """Pressure at the middle flow: downward ramp over upward ramp."""
    top = 2 * flow_mid
    times = [0.0, duration / 2, duration]
    up = run([0.0, 0.0, 0.0], lambda t: top * t / duration,
             PUMP, YM, yc, duration, times)
    down = run([top * KT / PUMP, 1.0, 1.0], lambda t: top * (1 - t / duration),
               PUMP, YM, yc, duration, times)
    return down[0, 1] / up[0, 1]


ramps = {(yc, d): ramp_ratio(yc, d) for yc in (YC_LOW, YM) for d in (200.0, 2000.0)}
assert ramps[YC_LOW, 2000.0] > 2
assert abs(ramps[YM, 2000.0] - 1) < 0.2 * abs(ramps[YM, 200.0] - 1)

# ---------- neglected effects, all at equal yields ----------
P_AR = 3 * MTORR
GAMMA_M, GAMMA_C = 0.1, 0.2                # electrons per ion, rough
O_ION_YIELD = 0.5                          # yield of O2 ions relative to Ar ions
X_AR = X_PER_PA * P_AR


def perturbed(x, electrons=0, reactive=0, implant=0):
    share = x / (x + X_AR)                 # share of oxygen among the ions
    y = YM * (1 - reactive * (1 - O_ION_YIELD) * share)
    th = np.zeros_like(x)
    for _ in range(100):
        ion = (1 + GAMMA_M) / (1 + GAMMA_M + electrons * (GAMMA_C - GAMMA_M) * th)
        supply = x + implant * 2 * share * ion
        th = supply / (supply + ion * y)
    return (ion * y * th + C * x) / (ion * y + C * x) * ion * y


xs = np.logspace(-3, 2, 5001)


def restored_speed(**kw):
    return max(0.0, -np.gradient(perturbed(xs, **kw), xs).min()) * GETTER_T


assert np.allclose(perturbed(xs), uptake(xs, YM, YM), rtol=1e-10)
assert np.all(np.diff(perturbed(xs, implant=1)) > 0)
speed_el = restored_speed(electrons=1)
speed_re = restored_speed(reactive=1)
speed_all = restored_speed(electrons=1, reactive=1, implant=1)
assert speed_el > 0 and speed_re > 0
implant_ratio = 2 / X_AR                   # implanted / chemisorbed, low oxygen
DIAMETER, LENGTH = 0.36e-9, 0.10           # rough collision diameter, path length
free_path = KT / (np.sqrt(2) * np.pi * DIAMETER ** 2 * P_AR)
diffusive = free_path * V_MEAN / 3 * AREA_C / LENGTH

# ---------- output ----------
print(f"target area {AREA_T*1e4:.0f} cm2, collector area {AREA_C*1e4:.0f} cm2")
print(f"ion current density {CURRENT_DENSITY/10:.0f} mA/cm2, T {T:.0f} K")
print(f"sticking: target {STICK_T}, collector {STICK_C}")
print(f"chamber volume {VOLUME/LITRE:.0f} L, sites {SITES*1e-4:.1e} per cm2")
print(f"mean O2 speed {V_MEAN:.1f} m/s")
print(f"gettering speed, bare target {GETTER_T/LITRE:.2f} L/s")
print(f"gettering speed, bare collector {GETTER_C/LITRE:.0f} L/s")
print(f"c = {C:.1f}; x per mTorr = {X_PER_PA*MTORR:.4f}")
print(f"pump {PUMP/LITRE:.0f} L/s, s = {s_pump:.4f}")
print(f"flow for q = 1: {FLOW_UNIT/SCCM:.4f} sccm")
print(f"largest relative error of uptake identity {worst:.1e}")
print(f"largest relative pressure split, Yc >= Ym: {largest_split:.1e}")
print(f"Ym = {YM}, Yc = {YC_LOW}: hysteresis window")
print(f"  q from {window.min():.4f} to {window.max():.4f}")
print(f"  flow {window.min()*FLOW_UNIT/SCCM:.3f} to "
      f"{window.max()*FLOW_UNIT/SCCM:.3f} sccm")
print(f"states at middle flow {flow_mid/SCCM:.3f} sccm (q = {q_mid:.4f})")
for name, state, yc in (("Yc=0.4 low ", low, YC_LOW), ("Yc=0.4 high", high, YC_LOW),
                        ("Yc=2.0 only", same_lo, YM)):
    p, a, b = state
    r = YM * (1 - a) + yc * a
    u = gas_uptake(p, a, b) / FLOW_UNIT
    print(f"  {name}: p {p/MTORR:.4f} mTorr, x {p*X_PER_PA:.4f}")
    print(f"    theta_t {a:.4f}, theta_c {b:.4f}, R {r:.4f}, U {u:.4f} per ion")
print("pressure ratio down/up at middle flow, by ramp time")
for (yc, d), value in ramps.items():
    print(f"  Yc {yc:.1f}, {d:.0f} s: {value:.6f}")
print("critical pumping speed against Yc (Ym = 2)")
for yc in (0.4, 1.0, 1.6, 1.9, 2.0):
    sc, xc = critical(YM, yc)
    where = f", at x = {xc:.3f}" if sc > 0 else ""
    print(f"  Yc {yc:.1f}: s* {sc:.3e}, {sc*GETTER_T/LITRE:.4f} L/s{where}")
for delta, value in cubic_ratio.items():
    print(f"s*/cubic law at Ym-Yc = {delta:.0e}: {value:.5f}")
print(f"neglected effects at Yc = Ym, argon {P_AR/MTORR:.0f} mTorr")
print(f"  electron yield {GAMMA_M} to {GAMMA_C}: critical {speed_el/LITRE:.3f} L/s")
print(f"  O2 ion relative yield {O_ION_YIELD}: critical {speed_re/LITRE:.3f} L/s")
print(f"  both with implantation: critical {speed_all/LITRE:.3f} L/s")
print(f"  implanted/chemisorbed atoms at low oxygen {implant_ratio:.3f}")
print(f"  mean free path {free_path*100:.2f} cm, path length {LENGTH*100:.0f} cm")
print(f"  diffusive conductance {diffusive/LITRE:.0f} L/s")
print(f"  bare collector getter/diffusive ratio {GETTER_C/diffusive:.2f}")
print(f"  same ratio on the low branch {GETTER_C*(1-low[2])/diffusive:.3f}")
print("checks complete")
```

Printed output:

```
target area 20 cm2, collector area 1000 cm2
ion current density 20 mA/cm2, T 300 K
sticking: target 0.3, collector 0.3
chamber volume 20 L, sites 1.0e+15 per cm2
mean O2 speed 445.5 m/s
gettering speed, bare target 66.83 L/s
gettering speed, bare collector 3341 L/s
c = 50.0; x per mTorr = 1.7232
pump 20 L/s, s = 0.2993
flow for q = 1: 2.7877 sccm
largest relative error of uptake identity 5.6e-15
largest relative pressure split, Yc >= Ym: 2.3e-13
Ym = 2.0, Yc = 0.4: hysteresis window
  q from 1.1467 to 1.3604
  flow 3.197 to 3.792 sccm
states at middle flow 3.495 sccm (q = 1.2536)
  Yc=0.4 low : p 0.0465 mTorr, x 0.0801
    theta_t 0.1668, theta_c 0.7095, R 1.7332, U 1.2296 per ion
  Yc=0.4 high: p 1.1316 mTorr, x 1.9500
    theta_t 0.8298, theta_c 0.9965, R 0.6723, U 0.6700 per ion
  Yc=2.0 only: p 0.0357 mTorr, x 0.0615
    theta_t 0.0298, theta_c 0.6176, R 2.0000, U 1.2352 per ion
pressure ratio down/up at middle flow, by ramp time
  Yc 0.4, 200 s: 25.950347
  Yc 0.4, 2000 s: 24.529463
  Yc 2.0, 200 s: 1.007665
  Yc 2.0, 2000 s: 1.000764
critical pumping speed against Yc (Ym = 2)
  Yc 0.4: s* 8.086e-01, 54.0382 L/s, at x = 0.305
  Yc 1.0: s* 2.366e-01, 15.8132 L/s, at x = 0.656
  Yc 1.6: s* 4.235e-02, 2.8303 L/s, at x = 1.399
  Yc 1.9: s* 2.906e-03, 0.1942 L/s, at x = 3.683
  Yc 2.0: s* 0.000e+00, 0.0000 L/s
s*/cubic law at Ym-Yc = 1e-03: 0.97650
s*/cubic law at Ym-Yc = 1e-04: 0.99761
neglected effects at Yc = Ym, argon 3 mTorr
  electron yield 0.1 to 0.2: critical 0.572 L/s
  O2 ion relative yield 0.5: critical 6.119 L/s
  both with implantation: critical 7.977 L/s
  implanted/chemisorbed atoms at low oxygen 0.387
  mean free path 1.80 cm, path length 10 cm
  diffusive conductance 2671 L/s
  bare collector getter/diffusive ratio 1.25
  same ratio on the low branch 0.363
checks complete
```
